# Response of the branch point to changes in the crystal

## Model and question

A model semiconductor fills $x>0$ and meets a metal at $x=0$. Inside it, an electron of mass $m$ moves along $x$ in the potential $U(x)=V\left(e^{iGx}+e^{-iGx}\right)$, with period $a$ and $G=2\pi/a$. Energies are measured from the mean potential. The kinetic energy at the zone boundary $G/2$ is

$$E_0=\frac{\hbar^2G^2}{8m}.$$

The potential is weak, $|V|\ll E_0$. We keep the two plane waves that are degenerate at the zone boundary and drop all others, so every result below belongs to this two-wave model.

The reference crystal has an assumed period of 0.2 nm, an assumed mass equal to the free-electron mass, and a gap $E_g$ with $E_g/E_0=$ 0.1. This gives $E_0=$ 9.40 eV and $E_g=$ 0.940 eV.

A state with an energy inside the gap decays into the semiconductor with an envelope $e^{-\kappa x}$. The decay constant $\kappa$ takes its largest value, $\kappa_{\max}$, at an energy $E_B$.

**In which direction, and by how much, do $\kappa_{\max}$ and the distance of $E_B$ from midgap move under each of these changes?**

1. $V$ is doubled at fixed $a$ and $m$.
2. The period is stretched to $(1+\eta)a$, with $\eta=$ 0.05, at fixed $V$ and $m$.
3. The same stretch is made at fixed $m$, with $V$ readjusted to keep $E_g/E_0$ fixed.
4. The mass is halved at fixed $V$ and $a$.
5. The sign of $V$ is reversed.

Each change starts from the reference crystal, and midgap means the midgap of the changed crystal. A sixth change leaves the crystal alone: **what happens to $\kappa$ when the energy of the state moves from $E_B$ by $\pm E_g/4$?**

## The gap loop

Write the wave function as

$$\psi(x)=e^{iqx}\left(c_+e^{iGx/2}+c_-e^{-iGx/2}\right),$$

where $q$ is the wave number measured from the zone boundary. The two waves have kinetic energies $E_0+\hbar^2q^2/2m\pm\hbar vq$, where $v=\hbar G/2m$ is the free-electron velocity at the boundary. The potential couples them with matrix element $V$. The eigenvalues of this two-wave problem are

$$E_\pm(q)=E_0+\frac{\hbar^2q^2}{2m}\pm\sqrt{V^2+(\hbar vq)^2}.\tag{1}$$

At $q=0$ they give the band edges $E_0\pm|V|$. Hence $E_g=2|V|$, and midgap lies at $E_0$.

For a decaying state put $q=i\kappa$ and $s=\hbar^2\kappa^2/2m$. Then $(\hbar vq)^2=-4E_0s$, and squaring (1) gives

$$(E-E_0+s)^2=V^2-4E_0s.$$

For real $E$ inside the gap, this quadratic in $s$ has a negative constant term, $(E-E_0)^2-V^2$, and therefore one positive root:

$$\frac{\hbar^2\kappa^2}{2m}=\Delta-\left(\sqrt{E+\Delta}-\sqrt{E_0}\right)^2,\qquad \Delta\equiv\frac{V^2}{4E_0}.\tag{2}$$

At the band edges $E+\Delta=(\sqrt{E_0}\pm\sqrt{\Delta})^2$. Since $\Delta<E_0$, the right side of (2) vanishes at both, and the solutions $\pm\kappa(E)$ form a closed loop joining the two bands. The loop is widest where the bracket in (2) is zero, which gives

$$\boxed{\;\kappa_{\max}=\frac{mE_g}{\hbar^2G},\qquad E_B=E_0-\Delta,\qquad \Delta=\frac{E_g^2}{16E_0}\;}\tag{3}$$

At $q=\pm i\kappa_{\max}$ the square root in (1) vanishes and $E_+$ meets $E_-$. This is the **branch point** of $E(q)$, and it lies a distance $\Delta$ below midgap.

The probability density obeys $|\psi(x+a)|^2=e^{-2\kappa a}|\psi(x)|^2$. Its shortest decay length in the gap is therefore $\ell=1/(2\kappa_{\max})$.

## Predictions by reasoning

Equation (1) condenses the result into two rules.

- **Decay rule.** The square root vanishes when $\hbar v\kappa$ reaches the coupling $|V|$. Thus $\kappa_{\max}=E_g/(2\hbar v)$: gap divided by velocity.
- **Offset rule.** With the square root gone, the energy differs from midgap by the term $\hbar^2q^2/2m$, which is negative for imaginary $q$. Thus $E_B$ lies below midgap by $\Delta=\hbar^2\kappa_{\max}^2/2m$.

**1. Stronger potential.** The gap doubles and $v$ stays the same, so $\kappa_{\max}$ doubles and the tail becomes half as long. By the offset rule $\Delta$ quadruples. The branch point moves down even when measured as a fraction of the gap.

**2. Longer period, fixed gap.** The zone boundary moves to a smaller wave number, so $v$ falls as $1/a$. A larger $\kappa$ is then needed to reach the same coupling: $\kappa_{\max}\propto a$ and $\Delta\propto a^2$. To first order in $\eta$ they rise by 5% and 10%.

**3. Longer period, fixed ratio.** The gap now follows $E_0\propto a^{-2}$ and falls faster than $v\propto a^{-1}$. Hence $\kappa_{\max}\propto a^{-1}$ and $\Delta\propto a^{-2}$, and to first order they fall by 5% and 10%. The decay per period, $\kappa_{\max}a=\pi E_g/(4E_0)$, is unchanged.

**4. Lighter mass.** The velocity doubles, so $\kappa_{\max}$ halves. In the offset rule $\kappa_{\max}^2$ falls to a quarter and $1/m$ doubles, so $\Delta$ halves too.

**5. Reversed sign.** Replacing $V$ by $-V$ translates the potential by $a/2$. Equation (1) contains $V$ as $V^2$, so the whole loop is unchanged.

**6. Shifted energy.** The starting point is a maximum, so $\kappa$ falls in either direction. With $u=E-E_B$, expanding (2) in $u/E_0$ gives

$$\frac{\kappa^2}{\kappa_{\max}^2}=1-\left(\frac{2u}{E_g}\right)^2\left[1-\frac{u}{2E_0}+\dots\right].$$

For $u=\pm E_g/4$, to first order in $E_g/E_0$,

$$\frac{\kappa}{\kappa_{\max}}\approx\frac{\sqrt3}{2}\left(1\pm\frac{E_g}{48E_0}\right).\tag{4}$$

The fall is larger for the downward step, which heads for the nearer band edge.

## Calculation

Equation (3), evaluated for each model crystal, gives the following values.

| Change | $E_0$ (eV) | $E_g$ (eV) | $\kappa_{\max}$ (nm⁻¹) | $\ell$ (nm) | $\Delta$ (meV) |
|---|---|---|---|---|---|
| Reference | 9.40 | 0.940 | 0.393 | 1.27 | 5.88 |
| 1. $V$ doubled | 9.40 | 1.88 | 0.785 | 0.637 | 23.5 |
| 2. Stretch, fixed gap | 8.53 | 0.940 | 0.412 | 1.21 | 6.48 |
| 3. Stretch, fixed ratio | 8.53 | 0.853 | 0.374 | 1.34 | 5.33 |
| 4. $m$ halved | 18.8 | 0.940 | 0.196 | 2.55 | 2.94 |
| 5. $V\to-V$ | 9.40 | 0.940 | 0.393 | 1.27 | 5.88 |

Changes 1, 4 and 5 show the predicted factors. In change 2, $\kappa_{\max}$ rises by 5.00% and $\Delta$ by 10.25%. In change 3 they fall by 4.76% and 9.30%. The sign of the response to a stretch thus depends on what is held fixed.

For change 6, the full loop (2) and the estimate (4) give:

| Step from $E_B$ | $\kappa$ from (2) (nm⁻¹) | $\kappa/\kappa_{\max}$ from (2) | $\kappa/\kappa_{\max}$ from (4) |
|---|---|---|---|
| $+E_g/4$ | 0.3408 | 0.86780 | 0.86783 |
| $-E_g/4$ | 0.3394 | 0.86419 | 0.86422 |

## Response of a pinned contact

Add the premise that the Fermi level at the interface is pinned at $E_B$. The electron barrier $\Phi_n$ is the distance from there up to the upper band edge, and the hole barrier $\Phi_p$ is the distance down to the lower edge:

$$\Phi_n=\frac{E_g}{2}+\Delta,\qquad \Phi_p=\frac{E_g}{2}-\Delta.$$

The reference crystal has $\Phi_n=$ 475.9 meV and $\Phi_p=$ 464.2 meV.

- Change 1 more than doubles $\Phi_n$, to 963.6 meV, and less than doubles $\Phi_p$, to 916.6 meV.
- Change 2 keeps the gap, so $\Phi_n$ gains what $\Phi_p$ loses, 0.60 meV.
- Change 3 scales both barriers by $(1+\eta)^{-2}$, which lowers $\Phi_n$ by 44.2 meV.
- Change 4 lowers $\Phi_n$ and raises $\Phi_p$ by 2.94 meV.
- Change 5 leaves both barriers as they were.

The relative position of the pinned level is set by the ratio $E_g/E_0$:

$$\frac{\Phi_n}{E_g}=\frac12+\frac{E_g}{16E_0}.$$

Across the five changed crystals it stays between 0.5031 (change 4) and 0.5125 (change 1), while the decay length $\ell$ differs by a factor of 4 between those same two crystals.